# Why Madelung sums fail over spheres and alternate for CsCl cubes: verification in Python

```python
"""
Result under test (charges +-1, d = nearest-neighbour distance):
 * rock salt: the Madelung series summed over expanding spheres has no limit;
 * CsCl: ion-centred cubes of edge n*a with surface ions weighted 1/2, 1/4, 1/8
   tend to alpha + sqrt(3)*pi/4 (n even) and alpha - sqrt(3)*pi/4 (n odd),
   where alpha is the true Madelung constant and a = 2d/sqrt(3) the cube edge.
A recipe's Madelung sum is M = -q0 * d * sum_j q_j / r_j around the ion q0.
Lengths are in units of a for CsCl and of d for rock salt unless stated.
"""
import numpy as np
from scipy.special import erfc
from scipy.signal import fftconvolve
from scipy.constants import e, epsilon_0, pi

D = np.sqrt(3) / 2          # nearest-neighbour distance of CsCl in units of a


def ewald_potential(charges, positions, beta):
    """Zero-mean periodic potential at ion 0, own term removed, cell edge 1."""
    charges = np.array(charges, float)
    rel = np.array(positions, float) - np.array(positions[0], float)
    g = np.arange(-3, 4)
    images = np.array(np.meshgrid(g, g, g)).reshape(3, -1).T
    total = -2 * beta / np.sqrt(pi)
    for q, t in zip(charges, rel):
        r = np.linalg.norm(images + t, axis=1)
        r = r[r > 1e-9]
        total += q * np.sum(erfc(beta * r) / r)
    g = np.arange(-8, 9)
    k = 2 * pi * np.array(np.meshgrid(g, g, g)).reshape(3, -1).T
    k2 = np.sum(k**2, axis=1)
    k, k2 = k[k2 > 0], k2[k2 > 0]
    structure = np.cos(k @ rel.T) @ charges
    return total + np.sum(4 * pi / k2 * np.exp(-k2 / (4 * beta**2)) * structure)


def cscl_block(n):
    """n^3 cells on a grid of step a/2; + ions on the faces, weighted."""
    i = np.arange(2 * n + 1)
    w = np.ones(2 * n + 1)
    w[0] = w[-1] = 0.5
    plus, minus = w * (i % 2 == 0), w * (i % 2 == 1)
    return (np.einsum('i,j,k->ijk', plus, plus, plus)
            - np.einsum('i,j,k->ijk', minus, minus, minus))


def site_potential(block, index):
    """Direct Coulomb sum at grid point (index, index, index), in e/a units."""
    x2 = ((np.arange(block.shape[0]) - index) / 2.0)**2
    r = np.sqrt(x2[:, None, None] + x2[None, :, None] + x2[None, None, :])
    r[index, index, index] = np.inf
    return np.sum(block / r)


def cscl_cube_sum(n):
    centre_charge = 1 if n % 2 == 0 else -1
    return -centre_charge * D * site_potential(cscl_block(n), n)


def extrapolate(n1, n2):
    """Remove an error proportional to 1/n^2."""
    return ((n2**2 * cscl_cube_sum(n2) - n1**2 * cscl_cube_sum(n1))
            / (n2**2 - n1**2))


def block_energy(n):
    """Sum over all ion pairs of the finite block, in e^2/a units."""
    q = cscl_block(n)
    assert abs(q.sum()) < 1e-9
    pairs = np.rint(64 * fftconvolve(q, q[::-1, ::-1, ::-1])) / 64
    x2 = (np.arange(-2 * n, 2 * n + 1) / 2.0)**2
    r = np.sqrt(x2[:, None, None] + x2[None, :, None] + x2[None, None, :])
    r[2 * n, 2 * n, 2 * n] = np.inf
    return 0.5 * np.sum(pairs / r)


# ---- reference constants from Ewald sums with two splitting parameters
cs_q, cs_pos = [1, -1], [(0, 0, 0), (0.5, 0.5, 0.5)]
rs_sites = [(i, j, k) for i in (0, 1) for j in (0, 1) for k in (0, 1)]
rs_q = [(-1)**sum(s) for s in rs_sites]
rs_pos = [(s[0] / 2, s[1] / 2, s[2] / 2) for s in rs_sites]
alpha_cs = -D * ewald_potential(cs_q, cs_pos, 3.0)
alpha_rs = -0.5 * ewald_potential(rs_q, rs_pos, 3.0)
assert abs(alpha_cs + D * ewald_potential(cs_q, cs_pos, 2.5)) < 1e-10
assert abs(alpha_rs + 0.5 * ewald_potential(rs_q, rs_pos, 2.5)) < 1e-10
print(f"Ewald alpha, rock salt: {alpha_rs:.6f}")
print(f"Ewald alpha, CsCl: {alpha_cs:.6f}")

# ---- rock salt: expanding spheres, shell n has radius sqrt(n)
N = 10000
sq = np.arange(-100, 101)**2
n2 = (sq[:, None, None] + sq[None, :, None] + sq[None, None, :]).ravel()
r3 = np.bincount(n2[n2 <= N], minlength=N + 1)[1:].astype(float)
n = np.arange(1, N + 1)
R = np.sqrt(n)
sign = np.where(n % 2 == 0, 1.0, -1.0)
jump = r3 / R
raw = -np.cumsum(sign * jump)
Q = 1 + np.cumsum(sign * r3)
second = np.cumsum(sign * r3 * n)
shell = raw + Q / R
ball = raw + 1.5 * Q / R - second / (2 * R**3)

count_ratio = r3.sum() / N**1.5
assert abs(count_ratio / (4 * pi / 3) - 1) < 0.01
assert abs(jump.mean() / (2 * pi) - 1) < 0.01
assert jump[-1000:].max() > 2 * pi
late = slice(4999, N)
spread_raw, spread_shell = np.ptp(raw[late]), np.ptp(shell[late])
assert spread_raw > 2 * pi and spread_shell < 0.1 * spread_raw
# rigorous bound on R^2 * |ball - alpha| from the Fourier terms (R >= 10)
odd = np.arange(-79, 80, 2)**2.0
m2 = odd[:, None, None] + odd[None, :, None] + odd[None, None, :]
bound = np.sum(12 * pi / (pi**2 * m2)**2) * 1.02
worst = np.max((n * np.abs(ball - alpha_rs))[99:])
assert worst < bound

print("Rock salt, expanding spheres (radius sqrt(n) d):")
for m in (1, 2, 3, 4, 5, 6, 9997, 9998, 9999, 10000):
    print(f" n={m}: ions in shell {r3[m-1]:.0f}, M={raw[m-1]:.4f}")
print(f" ions within n<=10000 over n^1.5: {count_ratio:.4f}"
      f" (4pi/3 = {4*pi/3:.4f})")
print(f" mean jump r3/sqrt(n), n<=10000: {jump.mean():.4f}"
      f" (2pi = {2*pi:.4f})")
print(f" largest jump, n=1..1000: {jump[:1000].max():.3f}")
print(f" largest jump, n=9001..10000: {jump[-1000:].max():.3f}")
print(f" range of M, n=5000..10000: {raw[late].min():.3f}"
      f" to {raw[late].max():.3f}")
print(f" net charge at n=10000: {Q[-1]:.0f} e, Q/R={Q[-1]/R[-1]:.4f} e/d")
print(f" shell-compensated range, same n: {shell[late].min():.4f}"
      f" to {shell[late].max():.4f}")
print(f" ball-compensated M at n=100: {ball[99]:.5f}")
print(f" ball-compensated M at n=10000: {ball[-1]:.6f}")
print(f" max R^2*error, n>=100: {worst:.3f} (bound {bound:.3f})")

# ---- rock salt: weighted cubes reach the right limit
def rock_salt_cube_sum(L):
    i = np.arange(-L, L + 1)
    w = np.where(i % 2 == 0, 1.0, -1.0)
    w[0] *= 0.5
    w[-1] *= 0.5
    r = np.sqrt((i**2)[:, None, None] + (i**2)[None, :, None]
                + (i**2)[None, None, :].astype(float))
    r[L, L, L] = np.inf
    return -np.sum(np.einsum('i,j,k->ijk', w, w, w) / r)

assert abs(rock_salt_cube_sum(20) - alpha_rs) < 1e-5
print("Rock salt, weighted cubes of half-edge L d:")
for L in (1, 2, 3, 20):
    print(f" L={L}: M={rock_salt_cube_sum(L):.6f}")

# ---- CsCl: ball-compensated sphere of radius 20 a
g = np.arange(-21, 22)
pts = np.array(np.meshgrid(g, g, g)).reshape(3, -1).T
Rc, phi = 20.0, -1.5 / 20.0
for q, shift in ((1, 0.0), (-1, 0.5)):
    r = np.linalg.norm(pts + shift, axis=1)
    r = r[(r > 0) & (r < Rc)]
    phi += q * np.sum(1 / r - 1.5 / Rc + r**2 / (2 * Rc**3))
ball_cs = -D * phi
assert abs(ball_cs - alpha_cs) < 2e-3
print(f"CsCl, ball-compensated sphere R=20a: M={ball_cs:.5f}")

# ---- CsCl: weighted cubes; constant from the second moment of one cell
cell = cscl_block(1)
c2 = ((np.arange(3) - 1) / 2.0)**2
moment = np.sum(cell * (c2[:, None, None] + c2[None, :, None]
                        + c2[None, None, :]))
constant = -2 * pi / 3 * moment            # in e/a units
offset = -D * constant
assert abs(offset - np.sqrt(3) * pi / 4) < 1e-12
even_limit, odd_limit = extrapolate(30, 60), extrapolate(31, 61)
assert abs(even_limit - (alpha_cs + offset)) < 5e-6
assert abs(odd_limit - (alpha_cs - offset)) < 5e-6
mean_limit = (even_limit + odd_limit) / 2
assert abs(mean_limit - alpha_cs) < 5e-6
for n1, n2c, lim in ((20, 40, alpha_cs + offset), (21, 41, alpha_cs - offset)):
    ratio = (cscl_cube_sum(n1) - lim) / (cscl_cube_sum(n2c) - lim)
    assert abs(ratio / (n2c / n1)**2 - 1) < 0.05      # error falls as 1/n^2
print("CsCl, weighted cubes of edge n a:")
for m in (1, 2, 3, 4, 5, 6, 59, 60):
    print(f" n={m}: M={cscl_cube_sum(m):.6f}")
print(f" cell second moment: {moment:.4f} e a^2")
print(f" offset sqrt(3)pi/4: {offset:.6f}")
print(f" even limit (extrapolated): {even_limit:.6f}")
print(f" odd limit (extrapolated): {odd_limit:.6f}")
print(f" mean of the limits: {mean_limit:.6f}")

# ---- both ions inside one and the same block
block = cscl_block(40)
phi_plus = D * site_potential(block, 40)
phi_minus = D * site_potential(block, 41)
half_difference = (phi_minus - phi_plus) / 2
half_sum = (phi_minus + phi_plus) / 2
assert abs(half_difference - alpha_cs) < 1e-6
assert abs(half_sum + offset) < 5e-4
print("CsCl, one block of 40^3 cells, potentials in e/(4 pi eps0 d):")
print(f" at + ion: {phi_plus:.6f}, at - ion: {phi_minus:.6f}")
print(f" half difference: {half_difference:.6f}, half sum: {half_sum:.6f}")

# ---- total energy of finite blocks: third difference isolates the bulk
E = [block_energy(m) for m in (21, 22, 23, 24)]
alpha_energy = -D * (E[3] - 3 * E[2] + 3 * E[1] - E[0]) / 6
assert abs(alpha_energy - alpha_cs) < 1e-4
print(f" alpha from block energies, n=21..24: {alpha_energy:.5f}")

# ---- worked example: model CsCl crystal
d_nm = 0.30
unit = e / (4 * pi * epsilon_0 * d_nm * 1e-9)     # volts, or eV per e
print(f"Model crystal: d={d_nm:.2f} nm, a={d_nm/D:.4f} nm")
print(f" e^2/(4 pi eps0 d): {unit:.4f} eV")
print(f" energy per pair, true alpha: {-alpha_cs*unit:.3f} eV")
print(f" misread even limit: {-even_limit*unit:.3f} eV")
print(f" misread odd limit: {-odd_limit*unit:.3f} eV")
print(f" constant potential of the block: {-offset*unit:.3f} V")
print("tests ok")
```

Running it gives:

```
Ewald alpha, rock salt: 1.747565
Ewald alpha, CsCl: 1.762675
Rock salt, expanding spheres (radius sqrt(n) d):
 n=1: ions in shell 6, M=6.0000
 n=2: ions in shell 12, M=-2.4853
 n=3: ions in shell 8, M=2.1335
 n=4: ions in shell 6, M=-0.8665
 n=5: ions in shell 24, M=9.8666
 n=6: ions in shell 24, M=0.0687
 n=9997: ions in shell 432, M=6.1908
 n=9998: ions in shell 816, M=-1.9700
 n=9999: ions in shell 0, M=-1.9700
 n=10000: ions in shell 150, M=-3.4700
 ions within n<=10000 over n^1.5: 4.1879 (4pi/3 = 4.1888)
 mean jump r3/sqrt(n), n<=10000: 6.2820 (2pi = 6.2832)
 largest jump, n=1..1000: 18.287
 largest jump, n=9001..10000: 20.756
 range of M, n=5000..10000: -22.875 to 26.833
 net charge at n=10000: 521 e, Q/R=5.2100 e/d
 shell-compensated range, same n: 1.7332 to 1.7620
 ball-compensated M at n=100: 1.75003
 ball-compensated M at n=10000: 1.747583
 max R^2*error, n>=100: 0.494 (bound 0.579)
Rock salt, weighted cubes of half-edge L d:
 L=1: M=1.456030
 L=2: M=1.751769
 L=3: M=1.747042
 L=20: M=1.747565
CsCl, ball-compensated sphere R=20a: M=1.76208
CsCl, weighted cubes of edge n a:
 n=1: M=1.000000
 n=2: M=3.064806
 n=3: M=0.439666
 n=4: M=3.102401
 n=5: M=0.415594
 n=6: M=3.113796
 n=59: M=0.402421
 n=60: M=3.122932
 cell second moment: 0.7500 e a^2
 offset sqrt(3)pi/4: 1.360350
 even limit (extrapolated): 3.123024
 odd limit (extrapolated): 0.402325
 mean of the limits: 1.762675
CsCl, one block of 40^3 cells, potentials in e/(4 pi eps0 d):
 at + ion: -3.122816, at - ion: 0.402534
 half difference: 1.762675, half sum: -1.360141
 alpha from block energies, n=21..24: 1.76267
Model crystal: d=0.30 nm, a=0.3464 nm
 e^2/(4 pi eps0 d): 4.7999 eV
 energy per pair, true alpha: -8.461 eV
 misread even limit: -14.990 eV
 misread odd limit: -1.931 eV
 constant potential of the block: -6.530 V
tests ok
```
